# Does the kink rule for hydroxide volatility survive if the oxide is not exactly stoichiometric?

**Question**

I am drawing a volatility diagram for a ruthenium film in steam at 1100 K, across the fields of Ru and RuO₂. The candidate vapour species is RuO₂(OH)₂. I use this rule:

> At fixed temperature and steam pressure, $\log p$ of a hydroxide with one metal atom per molecule is continuous and concave in $\log p_{\mathrm{O_2}}$. Its slope drops by half the increase in O/M ratio at each boundary between solid phases.

That gives me slope 3/2 over Ru, slope 1/2 over RuO₂, and a drop of 1 at the boundary. But my derivation treats both solids as line compounds, with O/Ru equal to exactly 0 and exactly 2. What if the oxide lacks a little oxygen and the metal dissolves a little? Does the rule break, and by how much is my diagram off?

---

**Answer**

The rule survives, provided "O/M ratio" means the composition each solid has *at the boundary*. If the oxide there is $\mathrm{RuO}_{2-\delta_b}$ and the metal is $\mathrm{RuO}_{y_b}$, the slope drops by

$$1-\frac{\delta_b+y_b}{2}.$$

The straight segments on either side become slightly curved. For the model parameters assumed below, the drop is 0.9940 instead of 1.

## Where the assumption enters

Premises:

- The gas is ideal and in equilibrium with the solid.
- $T$, $p_{\mathrm{H_2O}}$ and the total pressure are fixed, the last by a balance of inert carrier gas.
- The solids contain metal and oxygen alone.

Chemical potentials are per atom or molecule, and $\mu_{\mathrm O}=\tfrac12\mu_{\mathrm{O_2}}$.

Take a hydroxide $\mathrm{MO}_a(\mathrm{OH})_b$. It forms from a solid $\mathrm{MO}_x$ by

$$\mathrm{MO}_x+\tfrac b2\,\mathrm{H_2O}+\tfrac12\left(a+\tfrac b2-x\right)\mathrm{O_2}\;\rightleftharpoons\;\mathrm{MO}_a(\mathrm{OH})_b ,$$

where a negative coefficient means that O₂ is released. In terms of the metal's chemical potential, equilibrium reads

$$\mu_h=\mu_{\mathrm M}+\left(a+\tfrac b2\right)\mu_{\mathrm O}+\tfrac b2\,\mu_{\mathrm{H_2O}} .\tag{1}$$

The last term is constant here. The middle term is linear in $\ln p_{\mathrm{O_2}}$. Any bend in the curve must therefore come from $\mu_{\mathrm M}$.

Let $g(x)$ be the Gibbs energy of the solid per metal atom. Since $g=\mu_{\mathrm M}+x\mu_{\mathrm O}$, and since a solid that exchanges oxygen with the gas minimises $G-\mu_{\mathrm O}N_{\mathrm O}$ at a given number of metal atoms,

$$\mu_{\mathrm M}(\mu_{\mathrm O})=\min_x\left[g(x)-x\,\mu_{\mathrm O}\right],\tag{2}$$

with the minimum taken over all phases and all their compositions. For each $x$ the bracket is a straight line in $\mu_{\mathrm O}$. The minimum of a family of straight lines is concave, and a finite concave function is continuous inside its interval. Where one composition is selected, the slope is $-x$. With $\mu_{\mathrm O}=\tfrac12k_BT\ln p_{\mathrm{O_2}}+\text{const}$, equation (1) gives

$$\frac{d\ln p_h}{d\ln p_{\mathrm{O_2}}}=\frac12\left(a+\frac b2-x\right).\tag{3}$$

At a phase boundary $x$ jumps from $x_1$ to $x_2$, and the slope drops by $\tfrac12(x_2-x_1)$.

Nothing so far has required line compounds. That assumption enters when $x$ in (3) is replaced by a fixed nominal number. It does two things:

1. It makes each segment straight.
2. It puts nominal compositions into the drop.

For RuO₂(OH)₂, $a=b=2$, so the slope is $\tfrac12(3-x)$. Your values 3/2 and 1/2 follow from $x=0$ and $x=2$.

Equation (2) also fixes the sign of the correction. If the nominal compounds keep their Gibbs energies and further compositions are admitted, the minimum can fall or stay put, but not rise. At a given $p_{\mathrm{O_2}}$, the line-compound diagram therefore gives an upper bound on $p_h$.

## Dropping it: a model with defects in both solids

To get the size of the correction we need $x$ as a function of oxygen pressure. I use the simplest model for each solid: neutral defects, distributed at random, without interaction.

**Oxide.** There are two oxygen sites per Ru, and a fraction $v$ of them is vacant, so $x=2-\delta$ with $\delta=2v$. Let $\varphi$ be the free energy of removing one oxygen atom to the zero of $\mu_{\mathrm O}$, without the entropy of mixing. Then

$$g_{\rm ox}=g_{\rm ox}^0+2v\varphi+2k_BT\left[v\ln v+(1-v)\ln(1-v)\right].$$

Differentiating with respect to $x$ gives the oxygen potential:

$$\mu_{\mathrm O}=\frac{dg_{\rm ox}}{dx}=-\varphi-k_BT\ln\frac{v}{1-v}.$$

Inserting this into $\mu_{\rm Ru}=g_{\rm ox}-x\mu_{\mathrm O}$ removes $\varphi$:

$$\mu_{\rm Ru}^{\rm ox}=g_{\rm ox}^0-2\mu_{\mathrm O}+2k_BT\ln(1-v).\tag{4}$$

The first two terms are the line-compound result. The third is the correction.

**Metal.** The model has one interstitial site per Ru, and a fraction $y$ of these sites holds oxygen, so $x=y$. With $\psi$ the free energy of inserting one oxygen atom, again without mixing entropy,

$$g_{\rm met}=g_{\rm met}^0+y\psi+k_BT\left[y\ln y+(1-y)\ln(1-y)\right].$$

The same steps give

$$\mu_{\mathrm O}=\psi+k_BT\ln\frac{y}{1-y},\qquad \mu_{\rm Ru}^{\rm met}=g_{\rm met}^0+k_BT\ln(1-y).\tag{5}$$

**A common scale.** Let $p_0$ be the oxygen pressure at which the two *line compounds* would coexist, with oxygen potential $\mu_{\mathrm O}^0$, so that $g_{\rm met}^0=g_{\rm ox}^0-2\mu_{\mathrm O}^0$. Let $P_0$ be the hydroxide pressure at that point. Define

$$s=\sqrt{p_{\mathrm{O_2}}/p_0},\qquad \kappa_v=e^{-f_v/k_BT},\qquad \kappa_i=e^{-f_i/k_BT}.$$

Here $f_v=\varphi+\mu_{\mathrm O}^0$ is the free energy of moving an oxygen atom from RuO₂ into O₂ gas at $p_0$, and $f_i=\psi-\mu_{\mathrm O}^0$ is that of moving one from this gas into Ru. Both leave out mixing entropy. The defect contents become

$$\delta=\frac{2\kappa_v}{\kappa_v+s},\qquad y=\frac{\kappa_i s}{1+\kappa_i s}.\tag{6}$$

Putting (4) and (5) into (1) yields the two branches of the diagram:

$$\ln\frac{p_h}{P_0}=\begin{cases}3\ln s-\ln(1+\kappa_i s) & \text{over Ru}\\[4pt] \ln s-2\ln(1+\kappa_v/s) & \text{over RuO}_2\end{cases}\tag{7}$$

The stable solid has the lower $\mu_{\rm Ru}$, hence the lower branch. The formation free energy of RuO₂(OH)₂ and the steam pressure are both contained in $P_0$. They set the height of the curve and cancel from its shape.

Since $\ln p_{\mathrm{O_2}}=2\ln s+\text{const}$, the slopes of (7) are

$$\frac32-\frac y2\quad\text{over Ru},\qquad \frac12+\frac\delta2\quad\text{over RuO}_2,\tag{8}$$

in agreement with (3).

## The first correction

The two branches of (7) meet where $(s+\kappa_v)^2=1+\kappa_i s$. For $\kappa_v<1$ this quadratic has one positive root:

$$s_b=\tfrac12\left[\kappa_i-2\kappa_v+\sqrt{4+\kappa_i^2-4\kappa_i\kappa_v}\right].\tag{9}$$

Now expand to first order in $\kappa_v$ and $\kappa_i$. At the boundary $s_b\to1$, so to this order $\delta_b=2\kappa_v$ and $y_b=\kappa_i$. Three results follow.

**Size of the kink:**

$$\text{drop in slope}=1-\frac{\delta_b+y_b}{2}\approx1-\kappa_v-\frac{\kappa_i}{2}.\tag{10}$$

The equality holds at any defect content. The approximation is the first-order one.

**Position of the kink:**

$$\ln\frac{p_b}{p_0}\approx\kappa_i-2\kappa_v .\tag{11}$$

Vacancies stabilise the oxide and move the boundary to lower oxygen pressure. Dissolved oxygen stabilises the metal and moves it to higher pressure.

**Hydroxide pressure at the kink:**

$$\ln\frac{P_b}{P_0}\approx\frac{\kappa_i}{2}-3\kappa_v .\tag{12}$$

To check (12), use either branch. The oxide branch gives $\tfrac12(\kappa_i-2\kappa_v)-2\kappa_v$, and the metal branch gives $\tfrac32(\kappa_i-2\kappa_v)-\kappa_i$. The two are equal, as continuity demands.

**Where does the missing part of the drop go?** By (8), the slope tends to 3/2 far down in the metal field, where $y\to0$, and to 1/2 far up in the oxide field, where $\delta\to0$. The total change is still 1. The kink supplies $1-(\delta_b+y_b)/2$ of it. Curvature supplies the rest: $y_b/2$ on the metal side and $\delta_b/2$ on the oxide side. The defects take a small part of a sharp bend and spread it over its flanks.

## How large is it for Ru and RuO₂?

I have no measured defect energies to offer, so the following numbers belong to the model and not to real ruthenium oxide. I assume $f_v=$ 0.5 eV and $f_i=$ 0.6 eV at $T=$ 1100 K. Then

$$\kappa_v=0.00512,\qquad \kappa_i=0.00178.$$

At the boundary the oxide lacks $\delta_b=$ 0.0102 oxygen atoms per Ru, and the metal holds $y_b=$ 0.00177.

| Quantity | Line compounds | First order | Full model |
|---|---|---|---|
| Drop in slope | 1 | 0.99399 | 0.99400 |
| $\log_{10}(p_b/p_0)$ | 0 | -0.00367 | -0.00368 |
| $\log_{10}(P_b/P_0)$ | 0 | -0.00628 | -0.00630 |

The kink loses 0.60 % of its nominal size. The slope just below the boundary is 1.4991 instead of 3/2, and just above it is 0.5051 instead of 1/2.

**Extrapolating along the oxide line.** Suppose you fix the height of your diagram at an oxygen pressure 6 decades above the boundary, then draw a line of slope 1/2 down to the boundary. The true slope is larger by $\delta/2$ all the way, so the line ends too high. The accumulated error is

$$\Delta=\int\frac{\delta}{2}\,d\ln p_{\mathrm{O_2}}=2\ln\frac{1+\kappa_v/s_b}{1+\kappa_v/s_1},\tag{13}$$

where $s_1$ belongs to the upper pressure. The line overestimates $p_h$ at the boundary by a factor $e^\Delta$, which is an excess of 1.03 %. Extending the range further does not make the error grow without limit. As $s_1\to\infty$, $\Delta$ tends to $2\ln(1+\kappa_v/s_b)$, which is $\delta_b$ to first order.

## What if you distrust the defect model?

Part of the estimate needs no defect model. By (2), $\mu_{\mathrm M}$ is concave with slope $-x$, so $x$ cannot decrease as $p_{\mathrm{O_2}}$ rises. If the oxide holds no excess oxygen, then $0\le\delta\le\delta_b$ throughout its field. Over $n$ decades this gives

$$0\le\Delta\le\frac{\delta_b}{2}\,n\ln10 .\tag{14}$$

With the same $\delta_b$ and $n=$ 6, the excess in $p_h$ is at most 7.32 %, whatever law $\delta$ follows between the two ends. The one quantity you need is the oxygen deficit of the oxide where it coexists with the metal.

You can also turn the question round and ask what it would take to lower the drop by 0.05. Equation (10) answers that without a defect model: $\delta_b+y_b$ must reach 0.100. In the model with equal energies $f_v=f_i=f$, the first-order condition is $\tfrac32e^{-f/k_BT}=$ 0.05, or

$$f=k_BT\ln\frac{3}{2\times 0.05}=0.322\ \text{eV}.$$

Solving the full model gives 0.320 eV. Defect energies below this value produce a larger loss.

## What to change in your diagram

- Keep the continuity and the concavity. Both follow from (2) without line compounds.
- Replace the nominal drop of 1 by $1-(\delta_b+y_b)/2$ if you know the two boundary compositions.
- Give the oxide segment the local slope $\tfrac12+\delta/2$ and the metal segment $\tfrac32-y/2$ if you want the curvature as well.

With the assumed energies, these changes alter the drop by 0.0060 and the hydroxide pressure at the kink by −1.4 %.